\textbf{Lecturer.} A particle has two orthonormal states, $|L\rangle$ and $|R\rangle$, with $\sigma_z=+1$ and $-1$; matrices are written in this order. It tunnels between them while a periodic force rocks their energies:
\begin{equation}
H(t)=-\frac{\Delta}{2}\,\sigma_x+\frac{A}{2}\cos(\omega t)\,\sigma_z .
\label{eq:H}
\end{equation}
Here $\Delta>0$ is the undriven splitting, $A\ge0$ is the amplitude of the energy difference between the sites, and the evolution is unitary. For $A=0$, a particle started in $|L\rangle$ is found in $|R\rangle$ with probability $\sin^2(\Delta t/2\hbar)$, so it crosses in the time $\pi\hbar/\Delta$. We use the dimensionless quantities
\begin{equation}
\tau=\omega t,\qquad a=\frac{A}{\hbar\omega},\qquad
\delta=\frac{\Delta}{\hbar\omega},\qquad x=\frac{\pi\delta}{2}.
\end{equation}
We assume $x<1$ throughout, and we expand in powers of $\delta$ at fixed $a$. Let $U(\tau)$ be the propagator from $0$ to $\tau$. By Floquet's theorem there is a basis of solutions $\psi=e^{-i\varepsilon\tau/\hbar\omega}\chi(\tau)$ with $\chi$ of period $2\pi$. The eigenvalues of $U(2\pi)$ are $e^{-2\pi i\varepsilon/\hbar\omega}$, which defines the quasienergies $\varepsilon$ modulo $\hbar\omega$.

\section*{Problem 1. The splitting under a fast drive}

\textbf{Lecturer.} Find the quasienergy splitting to first order in $\delta$, for arbitrary $a$.

\subsection*{Solution}

\textbf{Student.} The cosine averages to zero. If the drive is fast, why isn't the splitting just $\Delta$?

\textbf{Lecturer.} Because within a period the drive builds up a relative phase $\theta(\tau)=a\sin\tau$ between the sites, and we have not assumed that $a$ is small. Remove that phase before averaging. Write $U=DW$ with $D=e^{-i\theta\sigma_z/2}$. The derivative of $D$ cancels the driving term, leaving
\begin{equation}
i\frac{dW}{d\tau}=h(\tau)W,\qquad
h(\tau)=-\frac{\delta}{2}
\begin{pmatrix}0&e^{i\theta(\tau)}\\ e^{-i\theta(\tau)}&0\end{pmatrix}.
\label{eq:h}
\end{equation}
The norm of $h$ is $\delta/2$ whatever the amplitude. Since $D$ is diagonal, $U$ and $W$ give the same site populations, and at multiples of $\pi$ they coincide. The Jacobi--Anger expansion in Bessel functions,
\begin{equation}
e^{ia\sin\tau}=\sum_{n=-\infty}^{\infty}J_n(a)\,e^{in\tau},
\qquad J_{-n}=(-1)^nJ_n,
\label{eq:JA}
\end{equation}
shows that $e^{\pm i\theta}$ has the period average $J_0(a)$. Integrating \eqref{eq:h} to first order gives
\begin{equation}
U(2\pi)=1+i\pi\delta J_0(a)\,\sigma_x+O(\delta^2).
\end{equation}
To this order the states with $\sigma_x=\pm1$ have quasienergies $\varepsilon_\pm=\mp\Delta J_0(a)/2$, and the splitting is
\begin{equation}
|\varepsilon_--\varepsilon_+|\simeq\Delta\left|J_0\!\left(\frac{A}{\hbar\omega}\right)\right| .
\label{eq:first}
\end{equation}
It vanishes at the zeros $j_k$ of $J_0$, the first three being $2.405$, $5.520$ and $8.654$. There the tunnelling amplitudes from different instants of the period cancel in the sum.

\section*{Problem 2. Generalised parity}

\textbf{Student.} You have shown that one term of a series vanishes. The next term could leave a gap, and then the levels would not cross at all.

\textbf{Lecturer.} Then find a symmetry of \eqref{eq:H}, and use it to reduce the condition for a crossing to one real equation, without expanding in $\delta$.

\subsection*{Solution}

\textbf{Student.} Exchanging the sites with $\sigma_x$ reverses $\sigma_z$, so the drive breaks the left--right symmetry.

\textbf{Lecturer.} A shift by half a period reverses the drive once more. The combined operation is the generalised parity:
\begin{equation}
\sigma_x H(\tau+\pi)\,\sigma_x=H(\tau).
\end{equation}
Propagation from $\pi$ to $\pi+\tau$ is therefore given by $\sigma_xU(\tau)\sigma_x$, and
\begin{equation}
U(\tau+\pi)=\sigma_xU(\tau)\,Q,\qquad Q=\sigma_xU(\pi),\qquad U(2\pi)=Q^2 .
\label{eq:Q}
\end{equation}
Because $H$ is traceless, $U(\pi)$ is unitary with determinant $1$. Hence
\begin{equation}
U(\pi)=\begin{pmatrix}u&v\\-v^*&u^*\end{pmatrix},\qquad
Q=\begin{pmatrix}-v^*&u^*\\u&v\end{pmatrix},\qquad |u|^2+|v|^2=1 .
\end{equation}
By \eqref{eq:h}, an element of $W$ changes at a rate of at most $\delta/2$, so $|v|\le x<1$. Now $\det Q=-1$ and $\operatorname{tr}Q=2i\operatorname{Im}v$. The eigenvalues of $Q$ are consequently
\begin{equation}
q_+=e^{i\phi},\qquad q_-=-e^{-i\phi},\qquad
\sin\phi=\operatorname{Im}v,\qquad |\phi|<\frac{\pi}{2}.
\end{equation}
Squaring them gives the eigenvalues of $U(2\pi)$, so we may choose $\varepsilon_\pm=\mp\hbar\omega\phi/\pi$. Equation \eqref{eq:Q} then yields $\sigma_x\chi_\pm(\tau+\pi)=\pm\chi_\pm(\tau)$: one Floquet state is even and the other odd. Their signed splitting is
\begin{equation}
S=\varepsilon_--\varepsilon_+=\frac{2\hbar\omega}{\pi}\arcsin(\operatorname{Im}v).
\label{eq:S}
\end{equation}

\textbf{Student.} What have we gained? I still don't know $v$.

\textbf{Lecturer.} A general unitary $2\times2$ matrix of determinant $1$ has three real parameters, and it is degenerate only when it equals $\pm1$. Here the single real equation $\operatorname{Im}v=0$ is enough: it makes $q_\pm=\pm1$, and thus $U(2\pi)=1$. To prove a crossing we need no more than a change of sign.

\section*{Problem 3. The crossing is exact}

\textbf{Lecturer.} Bound the error of the first-order value of $\operatorname{Im}v$, and prove that for small enough $\delta$ the splitting vanishes near each $j_k$.

\subsection*{Solution}

\textbf{Lecturer.} Iterating \eqref{eq:h} from $0$ to $\pi$ produces the Dyson series. Its term of order $n$ contains $n$ factors $h$, integrated over an ordered region of volume $\pi^n/n!$, so its norm is at most $x^n/n!$. Each $h$ is off-diagonal, so only odd orders contribute to $v$. The first is
\begin{equation}
v_1=\frac{i\delta}{2}\int_0^\pi e^{ia\sin\tau}\,d\tau,\qquad
\operatorname{Im}v_1=xJ_0(a).
\label{eq:v1}
\end{equation}
The bounds on the orders $3,5,\dots$ add up to
\begin{equation}
\left|\operatorname{Im}v-xJ_0(a)\right|\le\sinh x-x .
\label{eq:bound}
\end{equation}
With \eqref{eq:S} this gives $S=\Delta\,[J_0(a)+O(\delta^2)]$. That confirms \eqref{eq:first} and shows that the splitting has no term in $\Delta^2$.

\textbf{Student.} But at $a=j_k$ your leading term is zero and the remainder is all there is. How can that bound prove anything?

\textbf{Lecturer.} Apply it on the two sides of the zero. Choose amplitudes $a'<j_k<a''$ at which $J_0$ has opposite signs, and require at both
\begin{equation}
|J_0|>\frac{\sinh x-x}{x}.
\label{eq:bracket}
\end{equation}
The right side tends to zero with $\delta$, so a sufficiently fast drive meets this requirement. Then $\operatorname{Im}v$ has the sign of $J_0$ at both ends. It is real and continuous in $a$, and by the intermediate value theorem it vanishes somewhere between them. There $S=0$ to all orders: the remainder can move the crossing, but it cannot open a gap.

\section*{Problem 4. The displacement of the crossing}

\textbf{Lecturer.} Find the amplitude $a_k$ of the crossing near $j_k$ through order $\delta^2$, and the splitting that remains at $a=j_k$.

\subsection*{Solution}

\textbf{Lecturer.} The third Dyson term carries the factor $(i\delta/2)^3$ and the phases $e^{i\theta}$, $e^{-i\theta}$, $e^{i\theta}$ at three ordered times. Call the middle time $\tau$ and integrate over the other two first. Then $\operatorname{Im}v_3=-\delta^3K/8$, where
\begin{equation}
K(a)=\operatorname{Re}\int_0^\pi e^{-i\theta(\tau)}F(\tau)\,[F(\pi)-F(\tau)]\,d\tau,
\qquad F(\tau)=\int_0^\tau e^{i\theta(\tau')}d\tau' .
\end{equation}
Dividing the series for $\operatorname{Im}v$ by $x$ gives
\begin{equation}
\frac{\operatorname{Im}v}{x}=J_0(a)-\frac{\delta^2}{4\pi}K(a)+O(\delta^4).
\label{eq:third}
\end{equation}

\textbf{Student.} So I need a triple integral as a function of $a$?

\textbf{Lecturer.} You need its value at $j_k$, because a shift of order $\delta^2$ changes the second term at order $\delta^4$. At $j_k$ the constant term of \eqref{eq:JA} is absent, so
\begin{equation}
F(\tau)=G(\tau)-G(0),\qquad G(\tau)=\sum_{n\ne0}\frac{J_n(j_k)}{in}\,e^{in\tau}.
\end{equation}
At $\tau=0$ and $\pi$ the terms $n$ and $-n$ cancel for even $n$. Thus $G(0)$ is imaginary and $G(\pi)=-G(0)$, which turns $F(\tau)[F(\pi)-F(\tau)]$ into $G(0)^2-G(\tau)^2$. The real constant $G(0)^2$ contributes $\pi J_0(j_k)G(0)^2=0$ to $K$. For the rest, expand $e^{-i\theta}$ with \eqref{eq:JA}, and use that the real part of $\int_0^\pi e^{il\tau}d\tau$ is $\pi$ for $l=0$ and zero for every other integer $l$. The result is $K(j_k)=\pi B_k$, with
\begin{equation}
B_k=\sum_{n,m\ne0}\frac{J_nJ_mJ_{n+m}}{nm}
=2\sum_{n,m\ge1}\frac{J_nJ_m\,[J_{n+m}-(-1)^mJ_{n-m}]}{nm}
\end{equation}
and all Bessel functions taken at $j_k$. Since $J_0'(j_k)=-J_1(j_k)\ne0$, the implicit function theorem applied to \eqref{eq:third} gives one crossing near $j_k$ for small $\delta$:
\begin{equation}
a_k=j_k-c_k\delta^2+O(\delta^4),\qquad c_k=\frac{B_k}{4J_1(j_k)} .
\label{eq:shift}
\end{equation}
At the Bessel zero itself, \eqref{eq:S} leaves the splitting
\begin{equation}
S(j_k)=-\frac{B_k}{4}\,\Delta\,\delta^2\,[1+O(\delta^2)] .
\label{eq:res}
\end{equation}
Summing up to $n,m=16$, we obtain
\begin{center}
\begin{tabular}{ccccc}
$k$ & $j_k$ & $J_1(j_k)$ & $B_k$ & $c_k$\\ \hline
1 & $2.4048$ & $0.5191$ & $0.6040$ & $0.2909$\\
2 & $5.5201$ & $-0.3403$ & $-0.2254$ & $0.1656$\\
3 & $8.6537$ & $0.2715$ & $0.1290$ & $0.1188$
\end{tabular}
\end{center}
All three coefficients are positive, so these crossings move to smaller amplitudes.

\textbf{Student.} That took many signs. Can I check it without the Dyson series?

\textbf{Lecturer.} Expand the even Floquet state as $\chi_+=\sum_n g_ne^{in\tau}|s_n\rangle$. Even parity requires $|s_n\rangle=(|L\rangle+(-1)^n|R\rangle)/\sqrt2$, and $\sigma_z$ turns $|s_n\rangle$ into $|s_{n\pm1}\rangle$. The Schr\"odinger equation becomes
\begin{equation}
\left[n-\frac{\delta}{2}(-1)^n\right]g_n+\frac{a}{4}\,(g_{n-1}+g_{n+1})
=\frac{\varepsilon_+}{\hbar\omega}\,g_n .
\label{eq:matrix}
\end{equation}
At $\delta=0$ we have $U(2\pi)=1$, and the eigenvalues are the integers. The term in $\delta$ moves each by at most $\delta/2<1/2$, so ours is the one nearest zero, and $S=-2\varepsilon_+$. Keep $|n|\le14$ and diagonalise at $a=j_1$ and $\delta=0.02$. You get $-4S/(\Delta\delta^2)=0.6039$, against $B_1=0.6040$ from the sum.

\section*{Problem 5. What the particle does}

\textbf{Student.} Quasienergies are phases collected over a whole period. The particle could cross to the other site and come back in between.

\textbf{Lecturer.} Start it in $|L\rangle$ at $t=0$. Find the probability $P$ of finding it in $|R\rangle$ after $N$ periods, and bound $P$ at all times when $a=a_k$.

\subsection*{Solution}

\textbf{Lecturer.} We need the lower left element of $Q^{2N}$. For a $2\times2$ matrix with distinct eigenvalues $q_\pm$, raising it to the power $n$ multiplies an off-diagonal element by $(q_+^n-q_-^n)/(q_+-q_-)$. Our element is therefore $iu\sin(2N\phi)/\cos\phi$. At the times $t_N=2\pi N/\omega$,
\begin{equation}
P(t_N)=C\sin^2\frac{St_N}{2\hbar},\qquad
C=\frac{|u|^2}{\cos^2\phi},\qquad 1-x^2\le C\le1 .
\label{eq:P}
\end{equation}
The limits on $C$ follow from $|u|^2=1-|v|^2$ and $|\sin\phi|\le|v|\le x$. Sampled once per period, the particle tunnels with the transfer time $\pi\hbar/|S|$ in place of $\pi\hbar/\Delta$.

At $a=a_k$ we have $U(2\pi)=1$, so every state returns after each period and $P$ is periodic. The off-diagonal element of $W$ vanishes at $\tau=0$ and $2\pi$, and it changes at a rate of at most $\delta/2$. Every instant lies within $\pi$ of one of these ends, so
\begin{equation}
P(t)\le\left(\frac{\pi\Delta}{2\hbar\omega}\right)^2\quad\text{for all }t .
\label{eq:Pmax}
\end{equation}
For $\hbar\omega\gg\Delta$ the particle stays on its site indefinitely. This is the coherent destruction of tunnelling.

\textbf{Student.} So it is not strictly at rest.

\textbf{Lecturer.} No. At half a period $P=|v|^2$, and \eqref{eq:v1} gives
\begin{equation}
P(\pi/\omega)=\frac{\delta^2}{4}\left[\int_0^\pi\sin(j_k\sin\tau)\,d\tau\right]^2+O(\delta^4).
\label{eq:half}
\end{equation}
For the first crossing the leading term is $1.39\,\delta^2$. The second half of the period undoes this excursion.

\section*{Problem 6. Breaking the symmetry}

\textbf{Student.} You credit the crossing to parity. What if the two sites have different mean energies?

\textbf{Lecturer.} Add a static term $b\sigma_z/2$ to \eqref{eq:H}, with $b$ and $\Delta$ both small compared with $\hbar\omega$, and find the splitting to first order in both.

\subsection*{Solution}

\textbf{Lecturer.} The new term changes sign under $\sigma_x$ and is unaffected by the time shift, so it breaks the generalised parity. It commutes with $D$, so it passes unchanged into the frame of \eqref{eq:h}. The average of Problem 1 becomes
\begin{equation}
H_{\mathrm{av}}=\frac b2\,\sigma_z-\frac{\Delta J_0(a)}{2}\,\sigma_x ,
\qquad |S|\simeq\sqrt{b^2+\Delta^2J_0(a)^2}.
\label{eq:bias}
\end{equation}
To this order the crossing is replaced by a gap $|b|$.

\textbf{Student.} Then does the particle escape on the time scale $\hbar/|b|$?

\textbf{Lecturer.} The largest transfer probability under $H_{\mathrm{av}}$ is $\Delta^2J_0^2/(b^2+\Delta^2J_0^2)$, which still vanishes at a zero of $J_0$. There $H_{\mathrm{av}}$ is diagonal. At this order the bias preserves the populations and advances the relative phase of $|L\rangle$ and $|R\rangle$ at the rate $b/\hbar$. What is lost is the return of every superposition after each period.

\section*{Problem 7. A silicon double-dot charge qubit}

\textbf{Lecturer.} Model the qubit as one electron in two silicon dots, with one state per dot. By assumption we leave out all other orbital, valley and spin states and any coupling to the environment, and the mean detuning is zero. Take an assumed splitting $\Delta=8\,\mu\mathrm{eV}$. A gate voltage $V_0\cos\omega t$ produces $A=\kappa eV_0$, where $e$ is the elementary charge and $\kappa=0.1$ is an assumed lever arm. The drive frequency is $\omega/2\pi=20$~GHz. All results are those of this model.

Find the voltage amplitude of the first crossing and the excursion of the electron there. Then find how accurately the voltage must be set to keep $P(t_N)\le p=0.01$ throughout a holding time $t_h=50$~ns.

\subsection*{Solution}

\textbf{Lecturer.} Without the drive the electron crosses in $0.258$~ns. The drive quantum is $\hbar\omega=82.7\,\mu\mathrm{eV}$, so $\delta=0.0967$ and $x=0.152$. The right side of \eqref{eq:bracket} is $0.00385$. At $a=j_1\pm0.01$ the two values of $J_0$ have opposite signs and magnitudes of at least $0.00518$, so an exact crossing lies between these amplitudes. Equation \eqref{eq:shift} places it at $a_1=2.402105$. Diagonalising \eqref{eq:matrix} there and at $j_1$, and taking the zero of the straight line through the two values of $S$, gives $2.402103$. The required amplitudes are
\begin{equation}
A=a_1\hbar\omega=198.7\,\mu\mathrm{eV},\qquad
V_0=\frac{a_1\hbar\omega}{\kappa e}=1.9869\,\mathrm{mV}.
\end{equation}
By \eqref{eq:Pmax} the probability of being in the other dot never exceeds $0.0231$. By \eqref{eq:half} it is about $0.013$ at half a period, and it returns to zero after each full period.

\textbf{Student.} That $A$ is $25$ times $\Delta$. Isn't the electron stuck simply because the dots are far out of resonance for most of the cycle?

\textbf{Lecturer.} If that were the reason, a stronger drive would hold it better. Raise $a$ to $3.832$, the zero of $J_1$ between $j_1$ and $j_2$, where $J_0$ has an extremum. There $|J_0|=0.403$, and by \eqref{eq:first} the electron crosses in $0.642$~ns. Tunnelling returns at the larger amplitude because the cancellation over the period no longer holds.

\textbf{Student.} Granted. But the Bessel zero corresponds to $1.9891$~mV, just $2.25\,\mu\mathrm{V}$ above your value. Why should I care about the displacement?

\textbf{Lecturer.} Compare it with the tolerance. By \eqref{eq:P}, a sufficient condition for holding the electron is $|S|\le(2\hbar/t_h)\arcsin\sqrt p$. Near the crossing, to leading order, $S=-\Delta J_1(j_1)(a-a_1)$. The voltage may therefore deviate by
\begin{equation}
V_{\mathrm{tol}}=\frac{\hbar\omega}{\kappa e}\,
\frac{2\hbar\arcsin\sqrt p}{t_h\,\Delta\,J_1(j_1)}=0.53\,\mu\mathrm{V}.
\end{equation}
The displacement is $4.3$ times this tolerance. At $a=j_1$, equation \eqref{eq:res} leaves $|S|=11.3$~neV, and the matrix \eqref{eq:matrix} gives $11.3$~neV. With the latter value the transfer time is $183$~ns. After the holding time, which is $1000$ periods, \eqref{eq:P} puts $P$ between $0.169$ and $0.173$, above the permitted $p$. Driving at the Bessel zero thus slows the tunnelling of this qubit by a factor of $709$, while driving at the displaced crossing returns the electron to its dot after every period.